# Ginstling–Brounshtein Law for a Spherical Product Shell of Unchanged Volume: verification in Python

```python
# Result under test: a sphere converted by diffusion through a product shell of
# unchanged total volume obeys  1 - 2a/3 - (1-a)**(2/3) = k t,
# k = 2 D c0 / (N R**2), in the quasi-steady, diffusion-limited case.
# a: converted fraction; x: core radius / outer radius; R: outer radius (m)
# D: effective diffusivity (m2/s); c0: surface concentration (mol/m3)
# N: moles of diffusing species consumed per volume of reactant (mol/m3)
# Z: product volume / reactant volume; storage: mobile content / N
# Example: porous magnetite pellet oxidized to hematite in air.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Inputs: rough typical values for the pellet and its surroundings
R = 6e-3
temperature = 1273.15
pressure = 760 * const.torr
oxygen_fraction = 0.21
D = 0.2e-4
porosity = 0.30
magnetite_edge = 0.84e-9
hematite_a, hematite_c = 0.504e-9, 1.375e-9
gas_diffusivity = 2.5e-4
sherwood = 10.0
front_pressure = 0.01 * const.torr
reaction_heat = 470e3
conductivity = 1.5
heat_capacity = 3.2e6
emissivity = 0.8
gas_conductivity = 0.08

c0 = oxygen_fraction * pressure / (const.R * temperature)
# A magnetite cell has 8 Fe3O4 units; each takes up 1/4 O2.
N = (1 - porosity) * 2 / magnetite_edge**3 / const.N_A
hematite_per_iron = np.sqrt(3) / 2 * hematite_a**2 * hematite_c / 12
Z_pellet = hematite_per_iron / (magnetite_edge**3 / 24)
k = 2 * D * c0 / (N * R**2)


def shell_law(a):
    return 1 - 2 * a / 3 - (1 - a)**(2 / 3)


def volume_law(a, Z):
    return (Z - (1 + (Z - 1) * a)**(2 / 3)
            - (Z - 1) * (1 - a)**(2 / 3)) / (Z - 1)


def core_fraction(time):
    return 0.5 - np.sin(np.arcsin(6 * k * time - 1) / 3)


def series_time(a, kg=np.inf, ks=np.inf):
    return N / c0 * (R**2 * shell_law(a) / (2 * D) + R * a / (3 * kg)
                     + R * (1 - (1 - a)**(1 / 3)) / ks)


def direct_time(a, Z=1.0, kg=np.inf, ks=np.inf):
    """Integrate front balance with numerically summed shell resistance."""
    def seconds_per_metre(r):
        outer = (r**3 + Z * (R**3 - r**3))**(1 / 3)
        shell = quad(lambda q: 1 / (4 * np.pi * D * q**2), r, outer)[0]
        film = 1 / (4 * np.pi * R**2 * kg)
        front = 1 / (4 * np.pi * r**2 * ks)
        return N * 4 * np.pi * r**2 * (shell + film + front) / c0
    return quad(seconds_per_metre, R * (1 - a)**(1 / 3), R)[0]


# Law, explicit inverse and extensions against direct integration
for a in (0.05, 0.5, 0.9, 0.999):
    t_direct = direct_time(a)
    assert abs(k * t_direct / shell_law(a) - 1) < 1e-6
    assert abs(core_fraction(t_direct) - (1 - a)**(1 / 3)) < 1e-6
    mixed = direct_time(a, kg=0.05, ks=0.08)
    assert abs(mixed / series_time(a, 0.05, 0.08) - 1) < 1e-6
    for Z in (0.7, 1.5, 2.2):
        assert abs(k * direct_time(a, Z=Z) / volume_law(a, Z) - 1) < 1e-6

# Small-conversion series and limit of equal volumes, symbolically
s_a, s_d = sp.symbols("a d", positive=True)
law_symbolic = 1 - 2 * s_a / 3 - (1 - s_a)**sp.Rational(2, 3)
law_series = sp.series(law_symbolic, s_a, 0, 4).removeO()
assert sp.expand(law_series - s_a**2 / 9 - 4 * s_a**3 / 81) == 0
# The changed-volume law at Z = 1 + d is (numerator)/d; its limit at d = 0
# is the derivative of the numerator there.
numerator = (1 + s_d - (1 + s_d * s_a)**sp.Rational(2, 3)
             - s_d * (1 - s_a)**sp.Rational(2, 3))
assert sp.simplify(numerator.subs(s_d, 0)) == 0
assert sp.simplify(sp.diff(numerator, s_d).subs(s_d, 0) - law_symbolic) == 0

# Planar flux (Jander) integrated directly
for x in (0.0, 0.5):
    t_planar = quad(lambda r: N * (R - r) / (D * c0), x * R, R)[0]
    assert abs(k * t_planar - (1 - x)**2) < 1e-8
planar_full = quad(lambda r: N * (R - r) / (D * c0), 0, R)[0]
full_time = 1 / (3 * k)
assert abs(planar_full / full_time - 3) < 1e-8


def reduced_time(x):
    return (1 - x**2) / 2 - (1 - x**3) / 3


def moving_boundary(storage, x_values, cells=80):
    """Full diffusion problem; v = radius*concentration on a scaled shell.

    The converted depth 1-x is the independent variable. Returns reduced
    time and the weighted content of the shell at the requested x values.
    """
    xi = np.linspace(0, 1, cells + 1)
    h = xi[1]

    def content(v, x):
        radius = x + (1 - x) * xi
        return simpson(v * (1 - radius), x=radius)

    def rhs(depth, state):
        x = 1 - depth
        v = np.concatenate(([0.0], state[:-1], [1.0]))
        speed = (4 * v[1] - v[2]) / (2 * h * depth * x)
        slope = (v[2:] - v[:-2]) / (2 * h)
        curvature = (v[2:] - 2 * v[1:-1] + v[:-2]) / h**2
        change = (curvature / (storage * depth**2)
                  - speed * (1 - xi[1:-1]) / depth * slope)
        return np.append(change / speed, 1 / speed)

    depth0 = 0.01
    start = reduced_time(1 - depth0) + storage * content(xi, 1 - depth0)
    depths = 1 - np.array(x_values)
    sol = solve_ivp(rhs, (depth0, depths[-1]), np.append(xi[1:-1], start),
                    method="BDF", t_eval=depths, rtol=1e-7, atol=1e-10)
    assert sol.success
    contents = [content(np.concatenate(([0.0], col[:-1], [1.0])), x)
                for col, x in zip(sol.y.T, x_values)]
    return sol.y[-1], np.array(contents)


x_test = np.array([0.5, 0.2])
steady = reduced_time(x_test)
excess = {}
for storage in (0.1, 0.01):
    tau, contents = moving_boundary(storage, x_test)
    assert np.all(np.abs(tau - steady - storage * contents) < 2e-4 * steady)
    assert np.all(tau > steady) and np.all(tau < (1 + storage) * steady)
    excess[storage] = tau / steady - 1
first_order = (1 - x_test)**2 / 6 / steady
assert np.all(np.abs(excess[0.01] / 0.01 / first_order - 1) < 0.03)

# Oxygen drifting through stagnant nitrogen: shooting for the steady flow
drift_factor = -np.log(1 - oxygen_fraction) / oxygen_fraction


def surface_miss(flow, x=0.6):
    sol = solve_ivp(lambda q, y: flow * (1 - y) / q**2, (x, 1), [0.0],
                    rtol=1e-10, atol=1e-12)
    return sol.y[0, -1] - oxygen_fraction


drift_flow = brentq(surface_miss, 0.01, 2.0)
plain_flow = oxygen_fraction * 0.6 / (1 - 0.6)
assert abs(drift_flow / plain_flow / drift_factor - 1) < 1e-6

# Self-heating: one shell is converted in each implicit time step.
h_surface = (4 * emissivity * const.sigma * temperature**3
             + sherwood * gas_conductivity / (2 * R))


def self_heating(capacity, shells=200):
    faces = np.linspace(0, R, shells + 1)
    width = faces[1]
    volume = 4 * np.pi / 3 * np.diff(faces**3)
    link = 4 * np.pi * conductivity * faces[1:-1]**2 / width
    loss = 4 * np.pi * R**2 / (1 / h_surface + width / (2 * conductivity))
    times = shell_law(1 - (faces / R)**3) / k
    rise = np.zeros(shells)
    front_rise, steps = [], []
    for j in range(shells - 1, -1, -1):
        dt = times[j] - times[j + 1]
        band = np.zeros((3, shells))
        band[0, 1:] = -link
        band[2, :-1] = -link
        band[1] = capacity * volume / dt
        band[1, :-1] += link
        band[1, 1:] += link
        band[1, -1] += loss
        source = capacity * volume / dt * rise
        source[j] += reaction_heat * N * volume[j] / dt
        rise = solve_banded((1, 1), band, source)
        front_rise.append(rise[j])
        steps.append(dt)
    middle = (faces[1:] + faces[:-1])[::-1] / (2 * R)
    return middle, np.array(front_rise), np.array(steps)


# With negligible heat capacity the steady heat balance must be recovered.
middle, rise_fast, _ = self_heating(heat_capacity * 1e-4)
for x in (0.8, 0.5):
    i = np.argmin(abs(middle - x))
    xm = middle[i]
    expected = reaction_heat * D * c0 * (
        1 / conductivity + xm / ((1 - xm) * R * h_surface))
    assert abs(rise_fast[i] / expected - 1) < 0.02


def heated_time_ratio(shells):
    _, rise, steps = self_heating(heat_capacity, shells)
    # D grows as T**1.75 and gas concentration falls as 1/T.
    return np.sum(steps * (1 + rise / temperature)**-0.75) / np.sum(steps)


heat_ratio = heated_time_ratio(200)
assert abs(heat_ratio - heated_time_ratio(400)) < 2e-3
middle, front_rise, _ = self_heating(heat_capacity)
kg = sherwood * gas_diffusivity / (2 * R)
film_extra = series_time(1.0, kg=kg) / full_time - 1
still_extra = series_time(1.0, kg=gas_diffusivity / R) / full_time - 1
ks_ten = brentq(lambda q: series_time(1.0, ks=q) / full_time - 1.1, 1e-3, 10)
storage_pellet = porosity * c0 / N

print("INPUTS (rough typical values)")
print(f"pellet radius R = {R*1e3:.1f} mm")
print(f"temperature = {temperature-273.15:.0f} C = {temperature:.2f} K")
print(f"total pressure = {pressure/const.torr:.0f} Torr")
print(f"oxygen fraction = {oxygen_fraction:.2f}")
print(f"effective diffusivity D = {D*1e4:.2f} cm2/s")
print(f"open porosity = {porosity:.2f}")
print(f"magnetite cell edge = {magnetite_edge*1e9:.3f} nm")
print(f"hematite cell a, c = {hematite_a*1e9:.3f}, {hematite_c*1e9:.3f} nm")
print(f"free-gas diffusivity = {gas_diffusivity*1e4:.1f} cm2/s")
print(f"Sherwood = Nusselt number = {sherwood:.0f}")
print(f"front equilibrium pressure = {front_pressure/const.torr:.2f} Torr")
print(f"heat released per mole O2 = {reaction_heat/1e3:.0f} kJ/mol")
print(f"pellet heat conductivity = {conductivity:.1f} W/(m K)")
print(f"pellet heat capacity = {heat_capacity/1e6:.1f} J/(cm3 K)")
print(f"emissivity = {emissivity:.1f}")
print(f"gas heat conductivity = {gas_conductivity:.2f} W/(m K)")
print("RESULTS OF THE LAW")
print(f"surface oxygen concentration c0 = {c0:.3f} mol/m3")
print(f"oxygen demand N = {N:.0f} mol/m3")
print(f"rate constant k = {k:.3e} 1/s")
for a in (0.1, 0.5, 0.9, 0.99):
    print(f"a = {a:.2f}: k t = {shell_law(a):.5f}, t = {shell_law(a)/k:.1f} s")
print(f"complete conversion: {full_time:.1f} s = {full_time/60:.2f} min")
x300 = core_fraction(300.0)
print(f"at 300 s: core radius = {x300*R*1e3:.3f} mm, a = {1-x300**3:.4f}")
print(f"planar-law completion = {planar_full:.1f} s")
print(f"planar / spherical completion = {planar_full/full_time:.3f}")
print("MOVING-BOUNDARY CHECK")
for storage in (0.1, 0.01):
    for x, value in zip(x_test, excess[storage]):
        print(f"storage {storage:.2f}, x = {x:.1f}: "
              f"time excess = {100*value:.3f} %")
print("NEGLECTED EFFECTS (change of completion time unless stated)")
print(f"pore storage ratio = {storage_pellet:.2e} (bound on time excess)")
print(f"volume ratio Z = {Z_pellet:.4f}")
print(f"volume change: {100*(3*volume_law(1.0, Z_pellet)-1):+.2f} %")
print(f"film coefficient kg = {kg*100:.1f} cm/s")
print(f"outer gas film: {100*film_extra:+.1f} %")
print(f"outer film in still gas (Sherwood 2): {100*still_extra:+.1f} %")
print(f"front rate constant that adds 10 % = {ks_ten*100:.1f} cm/s")
print(f"oxygen drift factor on flow = {drift_factor:.4f}")
print(f"oxygen drift: {100*(1/drift_factor-1):+.1f} %")
front_ratio = front_pressure / (oxygen_fraction * pressure)
print(f"front pressure / surface oxygen pressure = {front_ratio:.1e}")
print(f"surface heat-transfer coefficient = {h_surface:.0f} W/(m2 K)")
for a in (0.1, 0.5, 0.9):
    value = np.interp(a, 1 - middle**3, front_rise)
    print(f"front self-heating at a = {a:.1f}: {value:.0f} K")
print(f"self-heating: {100*(heat_ratio-1):+.1f} %")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough typical values)
pellet radius R = 6.0 mm
temperature = 1000 C = 1273.15 K
total pressure = 760 Torr
oxygen fraction = 0.21
effective diffusivity D = 0.20 cm2/s
open porosity = 0.30
magnetite cell edge = 0.840 nm
hematite cell a, c = 0.504, 1.375 nm
free-gas diffusivity = 2.5 cm2/s
Sherwood = Nusselt number = 10
front equilibrium pressure = 0.01 Torr
heat released per mole O2 = 470 kJ/mol
pellet heat conductivity = 1.5 W/(m K)
pellet heat capacity = 3.2 J/(cm3 K)
emissivity = 0.8
gas heat conductivity = 0.08 W/(m K)
RESULTS OF THE LAW
surface oxygen concentration c0 = 2.010 mol/m3
oxygen demand N = 3922 mol/m3
rate constant k = 5.694e-04 1/s
a = 0.10: k t = 0.00116, t = 2.0 s
a = 0.50: k t = 0.03671, t = 64.5 s
a = 0.90: k t = 0.18456, t = 324.1 s
a = 0.99: k t = 0.29358, t = 515.6 s
complete conversion: 585.4 s = 9.76 min
at 300 s: core radius = 2.950 mm, a = 0.8811
planar-law completion = 1756.1 s
planar / spherical completion = 3.000
MOVING-BOUNDARY CHECK
storage 0.10, x = 0.5: time excess = 4.877 %
storage 0.10, x = 0.2: time excess = 6.776 %
storage 0.01, x = 0.5: time excess = 0.499 %
storage 0.01, x = 0.2: time excess = 0.710 %
NEGLECTED EFFECTS (change of completion time unless stated)
pore storage ratio = 1.54e-04 (bound on time excess)
volume ratio Z = 1.0207
volume change: +0.68 %
film coefficient kg = 20.8 cm/s
outer gas film: +3.2 %
outer film in still gas (Sherwood 2): +16.0 %
front rate constant that adds 10 % = 20.0 cm/s
oxygen drift factor on flow = 1.1225
oxygen drift: -10.9 %
front pressure / surface oxygen pressure = 6.3e-05
surface heat-transfer coefficient = 441 W/(m2 K)
front self-heating at a = 0.1: 88 K
front self-heating at a = 0.5: 49 K
front self-heating at a = 0.9: 20 K
self-heating: -1.6 %
finished without a failed check
```
